# Net Displacement of a Domain Wall Whose Internal Angle Flips

## Problem

A magnetic strip with perpendicular easy axis $z$ contains one domain wall, at position $q$ along the strip axis $x$. The magnetization at the wall centre lies in the film plane, at an internal angle $\varphi$ from $x$. A weaker hard-axis anisotropy makes $\varphi=0$ and $\varphi=\pi$ equally favourable.

A current pulse acts on the wall through the adiabatic spin-transfer torque alone: there is no applied field, pinning, non-adiabatic torque or Dzyaloshinskii–Moriya interaction. The wall is at rest before the pulse and again long after it, and $\varphi$ has then made one half turn. The width parameter is $\Delta=20$ nm and the Gilbert damping is $\alpha=0.01$.

(a) How far has the wall moved, and in which direction? (b) Which pulses produce this displacement?

## First estimate by scaling

Let the current carry the wall at a speed of order $u$. A spin inside the wall then turns from one domain direction towards the other at a rate of order $u/\Delta$. Damping adds a perpendicular rotation, smaller by the factor $\alpha$, and this rotation changes the internal angle:

$$|\dot\varphi|\sim\frac{\alpha u}{\Delta}.$$

An angle of order one radian takes a time $\Delta/(\alpha u)$. In that time the wall covers

$$|\delta q|\sim u\,\frac{\Delta}{\alpha u}=\frac{\Delta}{\alpha}=\frac{20\ \text{nm}}{0.01}=2\ \mu\text{m}.$$

The drive has dropped out. The estimate leaves open the numerical factor, and whether the wall keeps its displacement when the current stops.

## Solution

**Equation of motion.** For the unit magnetization $\mathbf m$,

$$\partial_t\mathbf m=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\partial_t\mathbf m-u\,\partial_x\mathbf m .$$

Here $u=\mu_BPJ/(eM_s)$ is the spin-drift velocity for $g=2$, polarization $P$, current density $J$ and magnetization $M_s$. It is positive along the electron drift, which is taken as $+x$.

Let $\theta$ be the angle from $z$. The unit vectors obey $\mathbf m\times\mathbf e_\theta=\mathbf e_\varphi$ and $\mathbf m\times\mathbf e_\varphi=-\mathbf e_\theta$, and $\partial_t\mathbf m=\dot\theta\,\mathbf e_\theta+\sin\theta\,\dot\varphi\,\mathbf e_\varphi$. With $\varphi$ uniform along $x$, $\partial_x\mathbf m=\theta'\mathbf e_\theta$. The two components are

$$\dot\theta=\gamma B_\varphi-\alpha\sin\theta\,\dot\varphi-u\theta',\qquad
\sin\theta\,\dot\varphi=-\gamma B_\theta+\alpha\dot\theta .$$

**Effective field.** The energy density is $A(\partial_x\mathbf m)^2+K\sin^2\theta+K_h\sin^2\theta\sin^2\varphi$. Its variation gives

$$B_\theta=\frac{2}{M_s}\left[A\theta''-(K+K_h\sin^2\varphi)\sin\theta\cos\theta\right],\qquad
B_\varphi=-\frac{B_K}{2}\sin\theta\sin2\varphi,$$

with $B_K=2K_h/M_s$. Take the wall profile

$$\theta=2\arctan e^{(x-q)/\Delta},\qquad \theta'=\frac{\sin\theta}{\Delta},\qquad \theta''=\frac{\sin\theta\cos\theta}{\Delta^2}.$$

With $\Delta=\sqrt{A/K}$ the exchange and easy-axis terms cancel. The remaining $K_h$ term is cancelled by a slight narrowing of the wall, to a width $\sqrt{A/(K+K_h\sin^2\varphi)}$. For $K_h\ll K$ this change of width is negligible, so we set $B_\theta=0$ and keep $\Delta$ constant.

**Collective equations.** Since $\theta$ depends on $x-q$, a moving wall has $\dot\theta=-\dot q\,\theta'=-(\dot q/\Delta)\sin\theta$. Insert this in both components and divide by $\sin\theta$:

$$\dot\varphi=-\frac{\alpha}{\Delta}\dot q,\qquad
\frac{\dot q}{\Delta}=\frac u\Delta+\alpha\dot\varphi+\frac{\gamma B_K}{2}\sin2\varphi. \tag{1}$$

The current is absent from the first equation, because the adiabatic torque has no $\mathbf e_\varphi$ component when $\varphi$ is uniform. Integrating that equation over the whole process, settling included, gives

$$\delta q=-\frac{\Delta}{\alpha}\,\delta\varphi. \tag{2}$$

**Sign.** Put $\dot\varphi=-\alpha\dot q/\Delta$ into the second equation of (1), multiply by $\Delta$ and collect $\dot q$:

$$(1+\alpha^2)\,\dot q=u+u_c\sin2\varphi,\qquad u_c=\frac{\gamma B_K\Delta}{2}. \tag{3}$$

For $u>u_c$ the right side stays positive, so $q$ grows and $\varphi$ falls. One half turn is $\delta\varphi=-\pi$, and

$$\boxed{\delta q=+\frac{\pi\Delta}{\alpha}=\frac{\pi\times20\ \text{nm}}{0.01}=6283\ \text{nm}\approx6.3\ \mu\text{m}}$$

along the electron drift. For the opposite wall polarity, $\theta'=-\sin\theta/\Delta$. The terms in $\dot\varphi$ and $\sin2\varphi$ then change sign relative to those in $\dot q$ and $u$, which is equivalent to replacing $\varphi$ by $-\varphi$. The angle turns the other way and the displacement is unchanged.

## Which pulses give one flip

Set $\psi=-\varphi$, starting at zero. From (1) and (3),

$$\dot\psi=\frac{\alpha}{(1+\alpha^2)\Delta}\,(u-u_c\sin2\psi). \tag{4}$$

**Below threshold.** If $u<u_c$, the angle stalls where $\sin2\psi=u/u_c$, before $\psi=\pi/4$. When the current stops, $\dot\psi\propto-\sin2\psi$ takes it back to zero, and by (2) the wall returns to its start.

**Above threshold.** The time to reach $\psi$ follows from $\int d\psi/(u-u_c\sin2\psi)$. With $s=\tan\psi$ and $a=u_c/u$, use $d\psi=ds/(1+s^2)$ and $\sin2\psi=2s/(1+s^2)$, then complete the square:

$$\int\frac{ds}{u\left[(s-a)^2+1-a^2\right]}=\frac{1}{u\sqrt{1-a^2}}\arctan\frac{s-a}{\sqrt{1-a^2}} .$$

Over a full period of $\pi$ in $\psi$, $s$ runs from $-\infty$ to $\infty$ and the arctangent changes by $\pi$. The half-turn time is therefore

$$T=\frac{(1+\alpha^2)\,\pi\Delta}{\alpha\sqrt{u^2-u_c^2}} .$$

From $\psi=0$ to $\pi/2$ the arctangent changes by $\pi/2+\arcsin a$. After the pulse, $\psi$ relaxes to $0$ if it has not reached $\pi/2$, and to $\pi$ if it lies between $\pi/2$ and $3\pi/2$. One flip thus needs a rectangular pulse longer than $t_1$ and shorter than $t_2$:

$$t_1=T\left(\frac12+\frac{\arcsin a}{\pi}\right),\qquad t_2=t_1+T .$$

Near an easy direction the deviation decays in a time $(1+\alpha^2)/(\alpha\gamma B_K)$.

## Numbers for a strip

Take a strip 200 nm wide and 10 nm thick, with rough values in the regime of Mn$_4$N films: $M_s=70$ kA/m, $A=18$ pJ/m, $K=45$ kJ/m³, $B_K=10$ mT, $P=0.7$ and $J=40$ MA/cm². Then $\sqrt{A/K}=20$ nm, $u=231.5$ m/s and $u_c=17.6$ m/s. Since 1 m/s is 1 nm/ns,

$$T=\frac{\pi\times20}{0.01\sqrt{231.5^2-17.6^2}}\ \text{ns}=27.2\ \text{ns}.$$

With $a=0.076$, the limits are $t_1=14.3$ ns and $t_2=41.5$ ns. The settling time constant is 57 ns. Integrating (1) for four pulse lengths at this fixed current gives:

| Pulse (ns) | $\varphi$ at pulse end | $q$ at pulse end (µm) | $q$ settled (µm) |
|---|---|---|---|
| 10 | −63° | 2.19 | 0.00 |
| 20 | −130° | 4.53 | 6.28 |
| 27 | −179° | 6.23 | 6.28 |
| 35 | −229° | 7.99 | 6.28 |

After the 20 ns pulse the wall advances a further 1.76 µm without current, because its angle still has 50° to turn. After the 35 ns pulse it retreats by 1.71 µm. At $0.9\,u_c$, a 1000 ns pulse moves the wall 1.12 µm, all of which is lost afterwards.

## Comparison of estimate and solution

The estimate of 2 µm is low by a factor $\pi$, the half turn expressed in radians. It has the right dependence on $\Delta$ and $\alpha$, and rightly omits the current. It misses the threshold and the settling, and therefore cannot tell a 10 ns pulse from a 20 ns pulse. Without thermal noise, the first gives nothing and the second gives the full distance.

The solution assumes a rigid profile. As a test, the full equation for $\mathbf m(x,t)$ was solved on a lattice without that assumption, at $\alpha=0.1$ and $K_h/K=0.2$. For such a strong hard axis, $\Delta$ in (2) must be replaced by $\sqrt{A/(K+K_h\sin^2\varphi)}$ under the integral over $\varphi$. This predicts $30.00\sqrt{A/K}$ for one flip, against $31.42\sqrt{A/K}$ at constant width. The lattice, with spacing $0.3\sqrt{A/K}$, gave $29.87\sqrt{A/K}$. This value shifts by about 0.15 with the discretization (a fourth-order scheme gives 30.01), so the test supports the prediction to about half a percent. In the strip above the same correction is 0.2%.

## Where the result fails

**Non-adiabatic torque and field.** A term $+\beta u\,\mathbf m\times\partial_x\mathbf m$ adds $\beta u/\Delta$ to $\dot\varphi$ in (1). A field $B_z$ gives $B_\theta=-B_z\sin\theta$ and adds $\gamma B_z$. Solving for $\dot q$ and integrating,

$$\delta q=-\frac\Delta\alpha\,\delta\varphi+\frac\beta\alpha\int u\,dt+\frac{\gamma\Delta}{\alpha}\int B_z\,dt .$$

For a pulse of length $T$, $\beta=0.001$ adds $0.1\times231.5\times27.2$ nm $=0.63$ µm, giving 6.91 µm. So a $\beta$ of one tenth of $\alpha$ already shifts the result by 10%. An opposing field of 0.1 mT during the pulse reduces the displacement to 5.32 µm.

For a single flip, the field term would equal $\pi\Delta/\alpha$ at $\pi/(\gamma T)=0.66$ mT. This is a scale of sensitivity and does not predict a stationary wall: such a field also speeds up the rotation, so that the same pulse would turn the angle about twice as far.

**Pinning.** Model it as a friction field $B_p$ opposing the motion. After the pulse, friction turns the angle at a rate $\gamma B_p$, while the damping term in (1) contributes at most about $\alpha\gamma B_K/2$. The two are equal at $B_p=\alpha B_K/2=0.05$ mT. Well above this value the angle settles with little wall motion, and the current-free advance or retreat in the table is largely lost. In this friction model the displacement is then close to the distance travelled during the pulse, roughly $ut$. For pulse lengths from $t_1$ to $t_2$ this runs from 3.3 to 9.6 µm, in place of a constant 6.3 µm. Friction also speeds up the rotation during the pulse, so these lengths no longer guarantee a single flip. A smooth pinning potential is not the same as friction, and a weak one can leave much of the advance or retreat after the pulse.

**Temperature.** A small steady field drives the wall at $v=\gamma B\Delta/\alpha$ with force $2M_sBS$, where $S$ is the strip cross-section. The Einstein relation then gives the diffusion constant $D=k_B\mathcal T\,\gamma\Delta/(2\alpha M_sS)$ at temperature $\mathcal T$. Thermal noise enters the displacement formula above as a random $B_z$, whose time integral gives that term an rms spread $\sqrt{2Dt}$. At 300 K the noise acting during $T$ contributes 0.53 µm to the settled position. Over $T$ plus 200 ns of settling the term spreads by 1.5 µm, but the same noise also makes the angle fluctuate, which offsets part of it. The position itself then spreads by a little over 1 µm. The starting angle is also thermally spread, by about 0.3 rad rms, and by (2) this adds an independent 0.6 µm in quadrature. At the end of the pulse the noise shows mainly as a spread in angle, which becomes a spread in position as the angle settles. The barrier between the two easy angles, $2\Delta K_hS$, is 6.8 $k_B\mathcal T$, so the final angle is not a lasting memory state in this strip. The assumed $B_K$ matters here. The wall's stray field alone gives only about 3 mT in this strip, so 10 mT requires a further in-plane anisotropy, for example from strain. With 3 mT the barrier would be about 2 $k_B\mathcal T$, too low to hold a settled angle at room temperature for more than some microseconds.

**The real case.** Mn$_4$N films combine perpendicular anisotropy with low magnetization, which makes $u$ large for a given current. The chosen $K$ is at the soft end. With a more typical rough value of 100 kJ/m³ and the same $A$, $\Delta$ is about 13 nm and the displacement about 4.2 µm. The damping of 0.01 is an assumption, not a measured value for Mn$_4$N, and a larger damping shortens the displacement in inverse proportion. Values reported for Mn$_4$N films are of order 0.1, which would bring the displacement below 1 µm. The material is a ferrimagnet, treated here as a ferromagnet with one $\gamma$ and one $\alpha$. In a strip much wider than the wall, the wall's stray field favours $\varphi=\pm\pi/2$ rather than the assumed $0$ and $\pi$; this shifts $\varphi$ by a constant and leaves the displacement unchanged. Pinning is the assumption most seriously broken: propagation fields in real films are commonly of millitesla size or more, far above 0.05 mT, so the constant displacement should not be relied on as a positioning rule.

Heating is also appreciable. One-dimensional heat flow through a perfect contact into a substrate of conductivity about 11 W/(m K), such as SrTiO$_3$, gives a rise of about 100 K during $T$. Sideways heat flow lowers this figure to roughly half in a strip this narrow, and contact resistance would raise it. On a poor conductor such as silica the rise would be several times larger. Finally, the solution uses a single angle across the strip. At the barrier top, $\varphi=\pi/2$, a variation $\cos(\pi y/w)$ across a strip of width $w$ costs exchange energy in proportion to $A(\pi/w)^2$ and gains anisotropy energy in proportion to $K_h$. It can grow only if $w>\pi\sqrt{A/K_h}\approx710$ nm, so a single angle is a reasonable description at 200 nm but can fail in much wider strips. The remaining values are in the numerical output.

## Computed values

```
Lattice test, alpha 0.1, hard/easy anisotropy 0.2, in Delta
  adiabatic only: lattice 29.87, formula 30.00
  with beta: lattice 36.63, formula 36.90
  opposing field: lattice 24.42, formula 24.25
  below threshold: lattice 0.05, formula 0.00
  constant-width value pi/alpha: 31.42 Delta
Example inputs (rough, Mn4N regime)
  magnetization: 70 kA/m
  exchange stiffness: 18 pJ/m
  easy-axis anisotropy: 45 kJ/m3
  damping: 0.01
  hard-axis field B_K: 10 mT
  spin polarization: 0.7
  current density: 40 MA/cm2
  strip width: 200 nm
  strip thickness: 10 nm
Example results
  wall width parameter: 20.00 nm
  displacement pi*Delta/alpha: 6283.2 nm
  the same: 6.28 um
  drift velocity u: 231.5 m/s
  threshold u_c: 17.61 m/s
  threshold current density: 3.04 MA/cm2
  half-turn time T: 27.22 ns
  shortest pulse for one flip: 14.27 ns
  longest pulse for one flip: 41.49 ns
Pulse (ns): angle (deg), q (um) at end; angle, q settled
  10: -62.6, 2.187; -0.0, 0.000
  20: -129.7, 4.527; -180.0, 6.283
  27: -178.5, 6.232; -180.0, 6.283
  35: -229.0, 7.992; -180.0, 6.283
Below threshold (0.9 u_c, 1000 ns), q at end: 1.120 um
  q settled: 0.000 um
Settling time constant: 56.8 ns
Neglected effects, pulse of length T
  displacement with beta = 0.001: 6.91 um
  displacement with 0.1 mT opposing: 5.32 um
  opposing field that cancels it: 0.66 mT
  thermal spread (300 K) in time T: 0.53 um
  thermal spread in T + 200 ns: 1.54 um
  barrier for internal angle: 6.8 kT
  film resistivity (rough): 180 uOhm cm
  substrate conductivity (rough): 11 W/(m K)
  substrate heat capacity (rough): 2.7 MJ/(m3 K)
  temperature rise: 98 K
  wall tilt from current's field: 0.25 deg
  displacement loss from width change: 0.19 %
  Bloch-line width sqrt(A/K_h): 227 nm
```
